# The Power-Zienau-Woolley Hamiltonian: Coupling through D and B: a program that tests the result

```python
"""
Result under test: the Power-Zienau-Woolley (multipolar) Hamiltonian
  H = sum p^2/2m + V + field energy(D,B) - P.D/eps0 - M.B
      + sum q^2/(2m) |int_0^1 s x cross B(R+s x) ds|^2 + P_perp^2/(2 eps0)
is unitarily equivalent to the Coulomb-gauge (minimal-coupling) Hamiltonian.
Symbols: q charge, R fixed reference point, x = r - R, A vector potential,
B = curl A, P polarization along straight lines from R to the charges,
M magnetization, D displacement field, S = int P.A generator.
Atomic units inside (eps0 = 1/(4 pi)); printed numbers in eV and angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.sparse.linalg import eigsh

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
LIGHT_SPEED = 1.0 / const.fine_structure
rng = np.random.default_rng(7)
nodes, weights = np.polynomial.legendre.leggauss(24)
s_nodes, s_weights = 0.5 * (nodes + 1.0), 0.5 * weights   # s in [0, 1]

# ---- gradient of the generator in a general transverse field ------------
wave_vectors = rng.normal(size=(4, 3))
polarizations = np.cross(wave_vectors, rng.normal(size=(4, 3)))
phases = rng.uniform(0, 2 * np.pi, 4)


def vector_potential(r):
    return np.cos(wave_vectors @ r + phases) @ polarizations


def magnetic_field(r):
    return -np.sin(wave_vectors @ r + phases) @ np.cross(
        wave_vectors, polarizations)


origin = np.array([0.2, -0.1, 0.3])
point = np.array([0.9, 0.5, -0.4])
charge = -1.0


def generator(r):
    x = r - origin
    return charge * sum(w * (x @ vector_potential(origin + s * x))
                        for s, w in zip(s_nodes, s_weights))


step = 1e-4
numeric_gradient = np.array([
    (generator(point + step * e) - generator(point - step * e)) / (2 * step)
    for e in np.eye(3)])
x_point = point - origin
magnetic_part = charge * sum(
    w * s * np.cross(x_point, magnetic_field(origin + s * x_point))
    for s, w in zip(s_nodes, s_weights))
gradient_error = np.max(np.abs(
    numeric_gradient - charge * vector_potential(point) - magnetic_part))
assert gradient_error < 1e-6          # finite-difference error of order step^2
assert np.max(np.abs(magnetic_part)) > 1e-2

# ---- Gauss law and current of a neutral set of moving charges -----------
charges = np.array([2.0, -1.0, -1.0])
positions = rng.normal(size=(3, 3))
velocities = rng.normal(size=(3, 3))
k_test = np.array([0.7, -0.4, 0.9])


def polarization_k(pos):
    x = pos - origin
    line = np.exp(-1j * (k_test @ origin + np.outer(x @ k_test, s_nodes)))
    return (charges * (line @ s_weights)) @ x


charge_density_k = np.sum(charges * np.exp(-1j * positions @ k_test))
gauss_error = abs(1j * k_test @ polarization_k(positions) + charge_density_k)
assert gauss_error < 1e-10
x_all = positions - origin
line_all = np.exp(-1j * (k_test @ origin + np.outer(x_all @ k_test, s_nodes)))
magnetization_k = (charges * (line_all @ (s_weights * s_nodes))) @ np.cross(
    x_all, velocities)
polarization_rate = (polarization_k(positions + step * velocities)
                     - polarization_k(positions - step * velocities)) / (2 * step)
current_k = (charges * np.exp(-1j * positions @ k_test)) @ velocities
current_error = np.max(np.abs(
    current_k - polarization_rate - 1j * np.cross(k_test, magnetization_k)))
assert current_error < 1e-6           # finite-difference error

# ---- two neutral molecules: transverse term against Coulomb energy -------
# each has +1 at its reference point and -1 at the end of its arm (angstrom)
coulomb_constant = HARTREE * BOHR
ref_a, arm_a = np.zeros(3), np.array([0.5, 0.2, 0.8])
ref_b, arm_b = np.array([0.0, 0.0, 6.0]), np.array([0.6, -0.3, -0.7])
pair_energy = 0.0
for qa, ra in ((1, ref_a), (-1, ref_a + arm_a)):
    for qb, rb in ((1, ref_b), (-1, ref_b + arm_b)):
        pair_energy += coulomb_constant * qa * qb / np.linalg.norm(ra - rb)

smearing = 0.5                        # Gaussian width of each charge, angstrom
g_nodes, g_weights = np.polynomial.legendre.leggauss(64)
k_max, n_phi = 10.0, 40
k_rad, k_wt = 0.5 * k_max * (g_nodes + 1), 0.5 * k_max * g_weights
phi = 2 * np.pi * np.arange(n_phi) / n_phi
kk, uu, pp = np.meshgrid(k_rad, g_nodes, phi, indexing="ij")
volume_weight = (k_wt[:, None, None] * g_weights[None, :, None]
                 * (2 * np.pi / n_phi) * kk**2
                 * np.exp(-(kk * smearing)**2) / (2 * np.pi)**3).ravel()
sin_theta = np.sqrt(1 - uu**2)
k_grid = np.stack([kk * sin_theta * np.cos(pp), kk * sin_theta * np.sin(pp),
                   kk * uu], axis=-1).reshape(-1, 3)


def line_factor(ref, arm):
    total = np.zeros(len(k_grid), complex)
    for s, w in zip(s_nodes, s_weights):
        total += w * np.exp(-1j * (k_grid @ (ref + s * arm)))
    return total


overlap = (np.conj(line_factor(ref_a, arm_a))
           * line_factor(ref_b, arm_b)).real * volume_weight
along_k = (k_grid @ arm_a) * (k_grid @ arm_b) / np.sum(k_grid**2, axis=1)
prefactor = 4 * np.pi * coulomb_constant
longitudinal_energy = prefactor * np.sum(overlap * along_k)
transverse_energy = prefactor * np.sum(overlap * (arm_a @ arm_b - along_k))
# the Gaussian tails of the smeared lines limit the agreement
assert abs(longitudinal_energy - pair_energy) < 1e-4
assert abs(transverse_energy + pair_energy) < 1e-4
assert abs(pair_energy) > 1e-2

# ---- one electron in a 2D well and one field mode ------------------------
# A = coupling * e_y * cos(k x + phase) * Q ; mode energy (Pi^2 + w^2 Q^2)/2
WELL_X_EV, WELL_Y_EV, PHOTON_EV = 3.0, 2.0, 2.0
BOX_SIDE, PHASE = 20.0, np.pi / 4
well_x, well_y, photon = (e / HARTREE for e in (WELL_X_EV, WELL_Y_EV, PHOTON_EV))
coupling = np.sqrt(8 * np.pi / (BOX_SIDE / BOHR)**3)
k_short = 2 * np.pi / (BOX_SIDE / BOHR)
k_light = photon / LIGHT_SPEED
SIZE, PADDED = 14, 38                 # products are formed before truncation

lower = np.diag(np.sqrt(np.arange(1.0, PADDED)), 1)
raise_ = lower.T
one = np.eye(PADDED)


def oscillator(freq):
    return ((lower + raise_) / np.sqrt(2 * freq),
            1j * np.sqrt(freq / 2) * (raise_ - lower))


X, PX = oscillator(well_x)
Y, PY = oscillator(well_y)
# phase convention of the mode that makes every Hamiltonian real
Q = 1j * (raise_ - lower) / np.sqrt(2 * photon)
PI = -np.sqrt(photon / 2) * (raise_ + lower)
commutator = (Q @ PI - PI @ Q)[:SIZE, :SIZE]
assert np.allclose(commutator, 1j * np.eye(SIZE))


def product(in_x, in_y, in_mode):
    parts = [sparse.coo_matrix(m[:SIZE, :SIZE].astype(complex))
             for m in (in_x, in_y, in_mode)]
    full = sparse.kron(sparse.kron(parts[0], parts[1], format="csr"),
                       parts[2], format="csr")
    assert np.max(np.abs(full.data.imag)) < 1e-10
    return full.real.tocsr()


x_values, x_vectors = np.linalg.eigh(X)


def function_of_x(values):
    return (x_vectors * values) @ x_vectors.T


def build(k):
    angles = k * np.outer(x_values, s_nodes) + PHASE
    f = function_of_x(np.cos(k * x_values + PHASE))
    g = function_of_x(np.cos(angles) @ s_weights)
    w = function_of_x(-k * np.sin(angles) @ (s_weights * s_nodes))
    bare = (product((PX @ PX + well_x**2 * X @ X) / 2, one, one)
            + product(one, (PY @ PY + well_y**2 * Y @ Y) / 2, one)
            + product(one, one, (PI @ PI + photon**2 * Q @ Q) / 2))
    ql = charge * coupling
    minimal = (bare - ql * product(f, PY, Q)
               + ql**2 / 2 * product(f @ f, one, Q @ Q))
    terms = {
        "P.D": ql * product(g, Y, PI),
        "M.B": ql * (product((PX @ w + w @ PX) / 2, Y, Q)
                     - product(X @ w, PY, Q)),
        "diamagnetic": ql**2 / 2 * (product(w @ w, Y @ Y, Q @ Q)
                                    + product(X @ X @ w @ w, one, Q @ Q)),
        "P_perp^2": ql**2 / 2 * product(g @ g, Y @ Y, one)}
    return bare, minimal, terms


start_vector = rng.normal(size=SIZE**3)


def lowest(matrix):
    values, vectors = eigsh(matrix, k=4, which="SA", ncv=40, tol=1e-12,
                            v0=start_vector, maxiter=5000)
    order = np.argsort(values)
    return values[order] * HARTREE, vectors[:, order[0]]


def mean(matrix, state):
    return float(state @ (matrix @ state)) * HARTREE


results = {}
for label, k in (("short", k_short), ("light", k_light)):
    bare, minimal, terms = build(k)
    multipolar = bare + sum(terms.values())
    e_min, state_min = lowest(minimal)
    e_mul, state_mul = lowest(multipolar)
    difference = np.max(np.abs(e_min - e_mul))
    assert difference < 1e-6          # eV, limit set by the finite basis
    results[label] = (e_min, e_mul, difference,
                      {n: mean(t, state_mul) for n, t in terms.items()})
    if label == "short":
        half_pi2 = product(one, one, PI @ PI / 2)
        e_field_min = mean(half_pi2, state_min)
        d_field_mul = mean(half_pi2, state_mul)
        e_field_mul = mean(half_pi2 + terms["P.D"] + terms["P_perp^2"],
                           state_mul)
        assert abs(e_field_min - e_field_mul) < 1e-6
        assert abs(e_field_min - d_field_mul) > 1e-4
        shifts = {}
        for name, term in terms.items():
            change = lowest(multipolar - term)[0] - e_min
            shifts[name] = (change[0], np.max(np.abs(change)))
            assert shifts[name][1] > 1e-5   # well above the agreement limit

# ---- printed numbers -----------------------------------------------------
print(f"gradient identity, largest error: {gradient_error:.1e} a.u.")
print(f"Gauss law error: {gauss_error:.1e} a.u.")
print(f"current identity error: {current_error:.1e} a.u.")
print(f"molecule A arm: {arm_a} angstrom")
print(f"molecule B arm: {arm_b} angstrom")
print(f"reference point distance: {ref_b[2]:.1f} angstrom")
print(f"charge smearing width: {smearing:.1f} angstrom")
print(f"Coulomb energy A-B: {pair_energy:.5f} eV")
print(f"longitudinal P_A.P_B energy: {longitudinal_energy:.5f} eV")
print(f"transverse P_A.P_B energy: {transverse_energy:.5f} eV")
print(f"well quanta x, y: {WELL_X_EV:.1f}, {WELL_Y_EV:.1f} eV")
print(f"photon energy: {PHOTON_EV:.1f} eV")
print(f"box side: {BOX_SIDE:.1f} angstrom; phase: {PHASE / np.pi:.2f} pi")
print(f"coupling lambda: {coupling:.5f} a.u.")
print(f"basis functions per coordinate: {SIZE}")
for label, k in (("short", k_short), ("light", k_light)):
    e_min, e_mul, difference, means = results[label]
    print(f"[{label}] wave number k: {k / BOHR:.6f} 1/angstrom")
    print(f"[{label}] Coulomb-gauge levels: {np.round(e_min, 6)} eV")
    print(f"[{label}] multipolar levels: {np.round(e_mul, 6)} eV")
    print(f"[{label}] largest difference: {difference:.1e} eV")
    for name, value in means.items():
        print(f"[{label}] ground-state mean of {name} term: {value:.3e} eV")
for name, (ground, largest) in shifts.items():
    print(f"[short] without {name}: ground {ground:+.3e}, max {largest:.3e} eV")
print(f"[short] E_perp energy, Coulomb gauge: {e_field_min:.6f} eV")
print(f"[short] E_perp energy, multipolar: {e_field_mul:.6f} eV")
print(f"[short] D energy, multipolar: {d_field_mul:.6f} eV")
print("checks complete")
```

Running it gives:

```
gradient identity, largest error: 4.0e-09 a.u.
Gauss law error: 9.2e-16 a.u.
current identity error: 9.1e-09 a.u.
molecule A arm: [0.5 0.2 0.8] angstrom
molecule B arm: [ 0.6 -0.3 -0.7] angstrom
reference point distance: 6.0 angstrom
charge smearing width: 0.5 angstrom
Coulomb energy A-B: 0.12967 eV
longitudinal P_A.P_B energy: 0.12967 eV
transverse P_A.P_B energy: -0.12967 eV
well quanta x, y: 3.0, 2.0 eV
photon energy: 2.0 eV
box side: 20.0 angstrom; phase: 0.25 pi
coupling lambda: 0.02158 a.u.
basis functions per coordinate: 14
[short] wave number k: 0.314159 1/angstrom
[short] Coulomb-gauge levels: [3.51128  5.326506 5.715265 6.507794] eV
[short] multipolar levels: [3.51128  5.326506 5.715265 6.507794] eV
[short] largest difference: 6.4e-14 eV
[short] ground-state mean of P.D term: -2.198e-02 eV
[short] ground-state mean of M.B term: -1.227e-03 eV
[short] ground-state mean of diamagnetic term: 1.658e-03 eV
[short] ground-state mean of P_perp^2 term: 2.118e-02 eV
[light] wave number k: 0.001014 1/angstrom
[light] Coulomb-gauge levels: [3.510743 5.313908 5.729065 6.510743] eV
[light] multipolar levels: [3.510743 5.313908 5.729065 6.510743] eV
[light] largest difference: 2.7e-14 eV
[light] ground-state mean of P.D term: -2.143e-02 eV
[light] ground-state mean of M.B term: -1.259e-08 eV
[light] ground-state mean of diamagnetic term: 1.742e-08 eV
[light] ground-state mean of P_perp^2 term: 2.143e-02 eV
[short] without P.D: ground +1.137e-02, max 1.975e-01 eV
[short] without M.B: ground +1.140e-03, max 1.332e-02 eV
[short] without diamagnetic: ground -1.661e-03, max 4.515e-03 eV
[short] without P_perp^2: ground -2.144e-02, max 4.484e-02 eV
[short] E_perp energy, Coulomb gauge: 0.508078 eV
[short] E_perp energy, multipolar: 0.508078 eV
[short] D energy, multipolar: 0.508884 eV
checks complete
```
